**Dimer-to-monomer ratio over a condensed phase**

The program tests the law $RT^2\,d\ln r/dT=H_1-H_d$ for saturated vapour, where $r=p_2/p_1$, $H_1$ is the enthalpy of vaporising a monomer and $H_d$ is the dimer dissociation enthalpy. It minimises the Helmholtz energy of a closed vessel and asserts that the resulting temperature slope agrees with enthalpies computed separately from thermal energies. For solid sodium chloride with rough model parameters, both routes give 36.33 kJ/mol at 1000 K, and $r$ doubles between 900 and 1050 K. An artificially strong dimer bond reverses the sign, to −13.67 kJ/mol. Further assertions cover the slope of the total pressure, the fall of $r$ after the vessel runs dry, and the independence of $r$ from trimers while solid is present. A trimethylaluminium-like liquid of dimers gives the opposite trend, with $r$ falling from 87 at 293 K to 23 at 343 K. The output also sizes some neglected effects. With these inputs, melting would reduce the salt's enthalpy margin to about 8 kJ/mol, which is too small to settle the sign above the liquid: a dimer bond stronger by 10 kJ/mol would reverse it.

## Program and output

```python
"""Dimer-to-monomer ratio r = p2/p1 in vapour over its condensed phase.
Result under test: R T^2 d(ln r)/dT = H1 - Hd, so r rises when H1 > Hd.
H1: enthalpy of M(condensed) -> M(gas); Hd: enthalpy of M2(gas) -> 2 M(gas).
The independent road minimises the Helmholtz energy of a closed vessel
holding solid and vapour. Energies are J/mol, amounts in the vessel umol.
All material parameters are rough illustrative values (sodium chloride; and, for
the contrast case, trimethylaluminium)."""
import math
from scipy.constants import R, k, hbar, h, c, N_A, atomic_mass, torr, bar
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MASS_NA, MASS_CL = 22.99 * atomic_mass, 35.45 * atomic_mass
E_SUB, E_DIMER, E_TRIMER = 230e3, 190e3, 170e3   # 0 K energies, J/mol
SOLID_WAVENUMBER = 150.0                         # cm^-1, six modes per NaCl
DIMER_MODES = [100, 140, 200, 230, 240, 270]     # cm^-1
TRIMER_MODES = [40, 40, 80, 90, 90, 130, 200, 230, 230, 250, 270, 270]
VOLUME = 1e-3                                    # vessel, m^3
BOND_MONOMER, BOND_RING = 0.236e-9, 0.250e-9     # m
ANGLE_AT_NA = math.radians(100)


def theta(wavenumber):
    """Vibrational temperature in K."""
    return h * c * 100 * wavenumber / k


def make_gas(dimer_energy=E_DIMER, softening=1.0):
    """Monomer, rhombic dimer and hexagonal trimer; energy zero: cold solid."""
    reduced = MASS_NA * MASS_CL / (MASS_NA + MASS_CL)
    i_na = 2 * MASS_NA * (BOND_RING * math.cos(ANGLE_AT_NA / 2)) ** 2
    i_cl = 2 * MASS_CL * (BOND_RING * math.sin(ANGLE_AT_NA / 2)) ** 2
    i_ring = 3 * (MASS_NA + MASS_CL) * BOND_RING ** 2
    monomer = dict(size=1, inertia=[reduced * BOND_MONOMER ** 2], sym=1,
                   modes=[365], energy=E_SUB)
    dimer = dict(size=2, inertia=[i_na, i_cl, i_na + i_cl], sym=4,
                 modes=[softening * w for w in DIMER_MODES],
                 energy=2 * E_SUB - dimer_energy)
    trimer = dict(size=3, inertia=[i_ring / 2, i_ring / 2, i_ring], sym=6,
                  modes=TRIMER_MODES,
                  energy=3 * E_SUB - dimer_energy - E_TRIMER)
    return [monomer, dimer, trimer]


def log_vibration(modes, T):
    return -sum(math.log(-math.expm1(-theta(w) / T)) for w in modes)


def log_density(sp, T):
    """ln of the molecular partition function per volume, in mol/m^3."""
    mass = sp["size"] * (MASS_NA + MASS_CL)
    value = 1.5 * math.log(mass * k * T / (2 * math.pi * hbar ** 2))
    value -= math.log(N_A)
    turns = [2 * i * k * T / hbar ** 2 for i in sp["inertia"]]
    if len(turns) == 1:
        value += math.log(turns[0] / sp["sym"])
    else:
        value += math.log(math.sqrt(math.pi * math.prod(turns)) / sp["sym"])
    return value + log_vibration(sp["modes"], T) - sp["energy"] / (R * T)


def log_solid(T):
    return log_vibration([SOLID_WAVENUMBER] * 6, T)


def vibration_energy(modes, T):
    return R * sum(theta(w) / math.expm1(theta(w) / T) for w in modes)


def gas_enthalpy(sp, T):
    rotation = 1.0 if len(sp["inertia"]) == 1 else 1.5
    return (sp["energy"] + (2.5 + rotation) * R * T
            + vibration_energy(sp["modes"], T))


def enthalpies(gas, T):
    """H1 and Hd from thermal energies, not from slopes of pressures."""
    solid = vibration_energy([SOLID_WAVENUMBER] * 6, T)
    h1 = gas_enthalpy(gas[0], T) - solid
    hd = 2 * gas_enthalpy(gas[0], T) - gas_enthalpy(gas[1], T)
    return h1, hd


def saturated(gas, T):
    """Partial pressures in Pa from equal chemical potentials."""
    return [R * T * math.exp(log_density(s, T) - s["size"] * log_solid(T))
            for s in gas]


def lowest(function, low, high):
    found = minimize_scalar(function, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-11, "maxiter": 200})
    return found.x, found.fun


def vessel(gas, T, load, trimers=False):
    """Amounts (umol) of gas species that minimise the Helmholtz energy."""
    logs = [log_density(s, T) for s in gas]
    solid_log = log_solid(T)

    def amounts(g, y2, y3):
        return g * (1 - y3) * (1 - y2), g * (1 - y3) * y2 / 2, g * y3 / 3

    def energy(g, y2, y3):
        total = -(load - g) * solid_log
        for n, lg in zip(amounts(g, y2, y3), logs):
            if n > 0:
                total += n * (math.log(n * 1e-6 / VOLUME) - lg - 1)
        return total

    def best_y2(g, y3):
        return lowest(lambda y2: energy(g, y2, y3), 0, 1)

    def best_y3(g):
        if not trimers:
            return 0.0, best_y2(g, 0.0)[1]
        return lowest(lambda y3: best_y2(g, y3)[1], 0, 1)

    g = lowest(lambda x: best_y3(x)[1], 0, load)[0]
    y3 = best_y3(g)[0]
    return amounts(g, best_y2(g, y3)[0], y3)


def vessel_slopes(gas, T, load, step=5.0):
    """R T^2 d/dT of ln r and of ln(total pressure), by differences."""
    a, b = vessel(gas, T - step, load), vessel(gas, T + step, load)
    factor = R * T ** 2 / (2 * step)
    slope_r = factor * math.log(b[1] / b[0] * a[0] / a[1])
    slope_p = factor * math.log(sum(b) * (T + step) / (sum(a) * (T - step)))
    return slope_r, slope_p


gas = make_gas()
T0 = 1000.0
h1, hd = enthalpies(gas, T0)
p1, p2, p3 = saturated(gas, T0)
r0 = p2 / p1
x2 = r0 / (1 + r0)

# Main law, with solid left in the vessel, and its reversal for a strong bond
slope_r, slope_p = vessel_slopes(gas, T0, 10.0)
assert abs(slope_r - (h1 - hd)) < 100 and slope_r > 0
strong = make_gas(dimer_energy=240e3)
h1_s, hd_s = enthalpies(strong, T0)
slope_strong = vessel_slopes(strong, T0, 2000.0)[0]
assert abs(slope_strong - (h1_s - hd_s)) < 100 and slope_strong < 0

# Saturated pressures agree with the minimised vessel
wet = vessel(gas, T0, 10.0)
for n, p in zip(wet[:2], (p1, p2)):
    assert abs(n * 1e-6 * R * T0 / VOLUME / p - 1) < 2e-5

# Apparent enthalpy of total pressure, and heat per formula unit vaporised
apparent = h1 + x2 * (h1 - hd)
solid_h = vibration_energy([SOLID_WAVENUMBER] * 6, T0)
heat = ((wet[0] * gas_enthalpy(gas[0], T0) + wet[1] * gas_enthalpy(gas[1], T0))
        / (wet[0] + 2 * wet[1]) - solid_h)
assert abs(slope_p - apparent) < 100
assert abs(slope_p - (1 + x2) * heat) < 100

# Finite change of r from the integrated law
cold, hot = saturated(gas, 900.0), saturated(gas, 1050.0)
r_cold, r_hot = cold[1] / cold[0], hot[1] / hot[0]


def integrand(T):
    a, b = enthalpies(gas, T)
    return (a - b) / (R * T ** 2)


integral = quad(integrand, 900.0, 1050.0)[0]
assert abs(math.log(r_hot / r_cold) - integral) < 1e-7
k_factor = (r_hot / hot[0]) / (r_cold / cold[0])
p1_factor = hot[0] / cold[0]
assert k_factor < 1 < k_factor * p1_factor

# Sealed vessel with a small load: rise until dry, fall afterwards
LOAD = 3.0


def excess(T):
    q = saturated(gas, T)
    return (q[0] + 2 * q[1]) * VOLUME / (R * T) * 1e6 - LOAD


T_dry = brentq(excess, 850.0, 1040.0)
before, after = vessel(gas, T_dry - 10, LOAD), vessel(gas, T_dry + 10, LOAD)
assert before[0] + 2 * before[1] < 0.99 * LOAD
assert abs(after[0] + 2 * after[1] - LOAD) < 1e-5 * LOAD
peak = saturated(gas, T_dry)
r_peak = peak[1] / peak[0]
assert before[1] / before[0] < r_peak and after[1] / after[0] < r_peak
T_hot = 1050.0
dry = vessel(gas, T_hot, LOAD)
r_dry = dry[1] / dry[0]
hd_hot = enthalpies(gas, T_hot)[1]
dry_law = -(1 + 2 * r_dry) / (1 + 4 * r_dry) * (hd_hot - R * T_hot)
dry_slope = vessel_slopes(gas, T_hot, LOAD)[0]
assert abs(dry_slope / dry_law - 1) < 2e-3

# Trimers leave r unchanged while solid remains; the dimer mole fraction
# follows the mean enthalpy
three = vessel(gas, T0, 10.0, trimers=True)
assert abs(three[1] / three[0] / r0 - 1) < 2e-5
assert abs(three[2] / three[1] / (p3 / p2) - 1) < 1e-4


def dimer_fraction(T):
    q = saturated(gas, T)
    return q[1] / sum(q)


formation = [gas_enthalpy(s, T0) - s["size"] * solid_h for s in gas]
mean_h = sum(p * e for p, e in zip((p1, p2, p3), formation)) / (p1 + p2 + p3)
slope_x = R * T0 ** 2 * math.log(dimer_fraction(T0 + 1)
                                 / dimer_fraction(T0 - 1)) / 2
assert abs(slope_x - (formation[1] - mean_h)) < 10 and slope_x > 0

# Contrast: liquid made of dimers, rough trimethylaluminium-like values
L_DIMER, HD_TMA, SD_TMA = 40e3, 85e3, 180.0      # J/mol, J/mol, J/(mol K)
P_TMA, T_TMA = 10.0, 293.0                       # Torr of dimer at T_TMA


def bubbler(T):
    dimer = P_TMA * math.exp(-L_DIMER / R * (1 / T - 1 / T_TMA))
    dissociation = math.exp(-HD_TMA / (R * T) + SD_TMA / R) * bar / torr
    monomer = brentq(lambda p: p * p - dissociation * dimer, 0, 1e4,
                     xtol=1e-14, rtol=1e-13)
    return monomer, dimer


h1_tma = (L_DIMER + HD_TMA) / 2
low, high = bubbler(T_TMA - 0.5), bubbler(T_TMA + 0.5)
slope_tma = R * T_TMA ** 2 * math.log(high[1] / high[0] * low[0] / low[1])
assert abs(slope_tma - (h1_tma - HD_TMA)) < 10 and slope_tma < 0

# Sizes of neglected effects
SOLID_VOLUME, DIPOLE = 30e-6, 3e-29              # m^3/mol, C m
MELT_T, MELT_H = 1074.0, 28e3                    # K, J/mol
volume_term = SOLID_VOLUME * (p1 + p2) * apparent / (R * T0)
carrier = math.expm1(SOLID_VOLUME * bar / (R * T0))
reach3 = 2 * DIPOLE ** 2 / (4 * math.pi * epsilon_0 * k * T0)
nonideal = 4 * math.pi / 3 * reach3 * N_A * (p1 + p2) / (R * T0)
soft = make_gas(softening=0.9)
soft_p = saturated(soft, T0)
h1_soft, hd_soft = enthalpies(soft, T0)
h1_m, hd_m = enthalpies(gas, MELT_T)
assert volume_term < 1e-3 * (h1 - hd) and nonideal < 1e-3 and carrier < 1e-2

print("NaCl, rough inputs (0 K energies, kJ/mol):")
print(f" sublimation to monomer {E_SUB/1e3:.0f}, dimer bond {E_DIMER/1e3:.0f},"
      f" third unit {E_TRIMER/1e3:.0f}")
print(f" solid mode {SOLID_WAVENUMBER:.0f} cm^-1, monomer mode"
      f" {gas[0]['modes'][0]} cm^-1")
print(" dimer modes (cm^-1):", DIMER_MODES)
print(" trimer modes (cm^-1):", TRIMER_MODES)
print(f" bond: monomer {BOND_MONOMER*1e9:.3f} nm, rings {BOND_RING*1e9:.3f} nm;"
      f" dimer angle at Na {math.degrees(ANGLE_AT_NA):.0f} deg")
print("Saturated vapour: T (K), p1 (Torr), p2 (Torr), r, x2")
for T in (900.0, 950.0, 1000.0, 1050.0):
    q = saturated(gas, T)
    ratio = q[1] / q[0]
    print(f" {T:.0f}  {q[0]/torr:.5f}  {q[1]/torr:.5f}  {ratio:.4f}"
          f"  {ratio/(1+ratio):.4f}")
print(f"900 to 1050 K: K times {k_factor:.5f}, p1 times {p1_factor:.3f},"
      f" r times {r_hot/r_cold:.4f}")
print(f"Integral of the law, 900 to 1050 K: {integral:.5f}")
print("At 1000 K (kJ/mol):")
print(f" H1 {h1/1e3:.2f}, Hd {hd/1e3:.2f}, H1-Hd {(h1-hd)/1e3:.2f}")
print(f" slope of ln r from minimised vessel {slope_r/1e3:.2f}")
print(f" apparent enthalpy of total pressure {apparent/1e3:.2f},"
      f" from vessel {slope_p/1e3:.2f}")
print(f" heat per mole of NaCl vaporised {heat/1e3:.2f}")
print(f"Dimer bond raised to 240 kJ/mol: H1-Hd {(h1_s-hd_s)/1e3:.2f},"
      f" vessel {slope_strong/1e3:.2f} kJ/mol")
print(f"Sealed vessel {VOLUME*1e3:.0f} L, load {LOAD:.1f} umol:"
      f" dry at {T_dry:.1f} K")
print(f" r 10 K below {before[1]/before[0]:.4f}, at dry-out {r_peak:.4f},"
      f" 10 K above {after[1]/after[0]:.4f}")
print(f" r at {T_hot:.0f} K, dry {r_dry:.4f}; with solid {r_hot:.4f}")
print(f" dry slope at {T_hot:.0f} K: vessel {dry_slope/1e3:.2f},"
      f" law {dry_law/1e3:.2f} kJ/mol")
print("Trimethylaluminium-like bubbler, rough inputs:")
print(f" L {L_DIMER/1e3:.0f}, Hd {HD_TMA/1e3:.0f} kJ/mol,"
      f" dissociation entropy {SD_TMA:.0f} J/(mol K) at 1 bar")
print(f" H1 {h1_tma/1e3:.1f}, H1-Hd {(h1_tma-HD_TMA)/1e3:.1f},"
      f" slope found {slope_tma/1e3:.2f} kJ/mol")
for T in (293.0, 343.0):
    m, d = bubbler(T)
    print(f" {T:.0f} K: p1 {m:.4f} Torr, p2 {d:.2f} Torr, r {d/m:.2f}")
print("Neglected effects for NaCl at 1000 K:")
print(f" trimer/dimer pressure {p3/p2:.4f}; r with trimers"
      f" {three[1]/three[0]:.4f}")
print(f" dimer fraction with trimers: 900 K {dimer_fraction(900.0):.4f},"
      f" 1050 K {dimer_fraction(1050.0):.4f}")
print(f" dimer modes 10% softer: r {soft_p[1]/soft_p[0]:.4f},"
      f" H1-Hd {(h1_soft-hd_soft)/1e3:.2f} kJ/mol")
print(f" solid volume {SOLID_VOLUME*1e6:.0f} cm^3/mol adds"
      f" {volume_term:.4f} J/mol to H1-Hd")
print(f" carrier gas at 1 bar raises r by {carrier*100:.4f} %")
print(f" dipole {DIPOLE:.1e} C m: relative non-ideality about {nonideal:.1e}")
print(f" melting, rough {MELT_H/1e3:.0f} kJ/mol at {MELT_T:.0f} K: H1-Hd"
      f" {(h1_m-hd_m)/1e3:.2f} -> {(h1_m-hd_m-MELT_H)/1e3:.2f} kJ/mol")
print("success")
```

Running it gives:

```
NaCl, rough inputs (0 K energies, kJ/mol):
 sublimation to monomer 230, dimer bond 190, third unit 170
 solid mode 150 cm^-1, monomer mode 365 cm^-1
 dimer modes (cm^-1): [100, 140, 200, 230, 240, 270]
 trimer modes (cm^-1): [40, 40, 80, 90, 90, 130, 200, 230, 230, 250, 270, 270]
 bond: monomer 0.236 nm, rings 0.250 nm; dimer angle at Na 100 deg
Saturated vapour: T (K), p1 (Torr), p2 (Torr), r, x2
 900  0.00580  0.00139  0.2390  0.1929
 950  0.02757  0.00853  0.3092  0.2362
 1000  0.11172  0.04351  0.3894  0.2803
 1050  0.39481  0.18921  0.4792  0.3240
900 to 1050 K: K times 0.02946, p1 times 68.081, r times 2.0054
Integral of the law, 900 to 1050 K: 0.69584
At 1000 K (kJ/mol):
 H1 220.73, Hd 184.40, H1-Hd 36.33
 slope of ln r from minimised vessel 36.33
 apparent enthalpy of total pressure 230.91, from vessel 230.91
 heat per mole of NaCl vaporised 180.36
Dimer bond raised to 240 kJ/mol: H1-Hd -13.67, vessel -13.67 kJ/mol
Sealed vessel 1 L, load 3.0 umol: dry at 997.8 K
 r 10 K below 0.3690, at dry-out 0.3857, 10 K above 0.3325
 r at 1050 K, dry 0.1763; with solid 0.4792
 dry slope at 1050 K: vessel -139.01, law -139.01 kJ/mol
Trimethylaluminium-like bubbler, rough inputs:
 L 40, Hd 85 kJ/mol, dissociation entropy 180 J/(mol K) at 1 bar
 H1 62.5, H1-Hd -22.5, slope found -22.50 kJ/mol
 293 K: p1 0.1154 Torr, p2 10.00 Torr, r 86.69
 343 K: p1 4.8554 Torr, p2 109.52 Torr, r 22.56
Neglected effects for NaCl at 1000 K:
 trimer/dimer pressure 0.0777; r with trimers 0.3894
 dimer fraction with trimers: 900 K 0.1916, 1050 K 0.3128
 dimer modes 10% softer: r 0.6759, H1-Hd 36.97 kJ/mol
 solid volume 30 cm^3/mol adds 0.0172 J/mol to H1-Hd
 carrier gas at 1 bar raises r by 0.0361 %
 dipole 3.0e-29 C m: relative non-ideality about 7.4e-06
 melting, rough 28 kJ/mol at 1074 K: H1-Hd 36.02 -> 8.02 kJ/mol
success
```
